# Metal-mass independence of the tetragonal-distortion mode in cubic hafnia: a program that tests the result

```python
# RESULT UNDER TEST
# In cubic fluorite MO2 the tetragonal-distortion mode at X moves only oxygen,
# so omega^2 = K/m_O does not depend on the metal masses at fixed force constants.
# Symbols: a cube edge, d = a/2 oxygen spacing, r metal-oxygen distance,
# K force constant per oxygen, S dipole sum of alternating oxygen columns,
# rho range and A strength of the repulsion A*exp(-r/rho) between neighbours.
# Model: rigid ions (charges +4, -2) with Ewald electrostatics, 12-ion cube.
# Units: eV, angstrom, atomic mass unit. Negative frequency means imaginary.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.special import erfc, k0, zeta

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # eV angstrom
TO_MEV = 1e3 * sc.hbar / sc.e * np.sqrt(sc.e / 1e-20 / sc.atomic_mass)
MEV_TO_CM = 1e-3 * sc.e / (sc.h * sc.c * 100)
M_HF, M_ZR, M_O = 178.49, 91.224, 15.999
a, rho, Z = 5.1, 0.375, 2.0
r0, d = np.sqrt(3) * a / 4, a / 2

# ions ordered by sublattice (metal, oxygen 1, oxygen 2), then fcc translation
shifts = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
bases = np.array([[0, 0, 0], [.25, .25, .25], [.75, .75, .75]])
frac = np.array([(b + t) % 1 for b in bases for t in shifts])
charge = np.repeat([2 * Z, -Z, -Z], 4)
metal = np.repeat([True, False, False], 4)
cube = a * np.eye(3)
ideal = frac @ cube
images = np.array(list(itertools.product(range(-2, 3), repeat=3)))
waves = np.array([n for n in itertools.product(range(-4, 5), repeat=3) if any(n)])


def energy_gradient(pos, cell, strength, g=0.5):
    """Total energy of the cell and its gradient; g is the Ewald splitting."""
    volume = abs(np.linalg.det(cell))
    vec = (pos[:, None] - pos[None])[:, :, None, :] + images @ cell
    r = np.sqrt((vec ** 2).sum(-1))
    r[r < 1e-9] = np.inf
    qq = COULOMB * np.outer(charge, charge)[:, :, None]
    bond = (metal[:, None] != metal[None])[:, :, None] & (r < 3.2)
    rep = np.where(bond, strength * np.exp(-r / rho), 0.0)
    screened = erfc(g * r)
    energy = 0.5 * np.sum(qq * screened / r + rep)
    slope = -qq * (screened / r ** 2
                   + 2 * g / np.sqrt(np.pi) * np.exp(-(g * r) ** 2) / r) - rep / rho
    grad = np.einsum('ijn,ijnx->ix', slope / r, vec)
    k = 2 * np.pi * waves @ np.linalg.inv(cell).T
    k2 = (k ** 2).sum(1)
    weight = np.exp(-k2 / (4 * g * g)) / k2
    phase = np.exp(1j * pos @ k.T)
    total = charge @ phase
    energy += COULOMB * 2 * np.pi / volume * np.sum(weight * abs(total) ** 2)
    energy -= COULOMB * g / np.sqrt(np.pi) * np.sum(charge ** 2)
    grad -= (COULOMB * 4 * np.pi / volume * charge[:, None]
             * ((phase * total.conj()).imag * weight @ k))
    return energy, grad


def hessian(pos, cell, h=1e-4):
    """Force constants from central differences of the forces."""
    out = np.zeros((36, 36))
    for i in range(36):
        step = np.zeros(36)
        step[i] = h
        step = step.reshape(12, 3)
        out[i] = (energy_gradient(pos + step, cell, A)[1]
                  - energy_gradient(pos - step, cell, A)[1]).ravel() / (2 * h)
    return (out + out.T) / 2


def signed_mev(lam):
    return np.sign(lam) * np.sqrt(np.abs(lam)) * TO_MEV


def dynamical(H, metal_masses, oxygen=M_O):
    m = np.repeat(np.r_[metal_masses, np.full(8, oxygen)], 3)
    return H / np.sqrt(np.outer(m, m))


def sublattice_basis(signs):
    return np.kron(np.eye(3), np.kron(np.array(signs)[:, None] / 2, np.eye(3)))


P = sublattice_basis([1, -1, -1, 1])      # the nine displacements at X_z
G = sublattice_basis([1, 1, 1, 1])        # rigid sublattice shifts
mode9 = np.array([0, 0, 0, 0, 0, 1, 0, 0, 1]) / np.sqrt(2)
mode = P @ mode9
pattern = (mode * np.sqrt(8)).reshape(12, 3)
# the mode built from sublattice phases is the checkerboard of oxygen columns
n_ox = np.rint(2 * frac[4:] - 0.5).astype(int)
assert np.allclose(pattern[4:, 2], (-1.0) ** (n_ox[:, 0] + n_ox[:, 1]))

# repulsion strength from zero pressure, checked by changing the cube edge
e_coul = energy_gradient(ideal, cube, 0.0)[0]
assert abs(e_coul - energy_gradient(ideal, cube, 0.0, g=0.45)[0]) < 1e-7
bond_force = -e_coul / (8 * np.sqrt(3) * a)
A = bond_force * rho * np.exp(r0 / rho)
e_up, e_dn = [energy_gradient(ideal * s, cube * s, A)[0] for s in (1.0001, 0.9999)]
assert abs(e_up - e_dn) / (2e-4 * a) < 1e-3
# analytic forces against energy differences at a general structure
rng = np.random.default_rng(3)
rough = ideal + 0.05 * rng.normal(size=(12, 3))
way = rng.normal(size=(12, 3))
slope_fd = (energy_gradient(rough + 1e-4 * way, cube, A)[0]
            - energy_gradient(rough - 1e-4 * way, cube, A)[0]) / 2e-4
assert abs(slope_fd - np.sum(way * energy_gradient(rough, cube, A)[1])) < 1e-3

H = hessian(ideal, cube)

# quarter turn about z through a metal ion, built from the geometry
turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
C4 = np.zeros((36, 36))
for i in range(12):
    gap = frac - turn @ frac[i]
    j = int(np.argmin(np.abs(gap - np.rint(gap)).sum(1)))
    C4[3 * j:3 * j + 3, 3 * i:3 * i + 3] = turn
assert np.abs(C4 @ H - H @ C4).max() < 1e-5
assert np.allclose(C4 @ mode, -mode)
C9 = P.T @ C4 @ P
assert np.allclose(C4 @ P, P @ C9)
c4_values = np.linalg.eigvals(C9)
count_minus = int(np.sum(abs(c4_values + 1) < 1e-8))
count_plus = int(np.sum(abs(c4_values - 1) < 1e-8))
assert count_minus == 1 and count_plus == 2
# arbitrary force constants that respect only the quarter turn
for _ in range(5):
    raw = rng.normal(size=(9, 9))
    raw = raw + raw.T
    powers = [np.linalg.matrix_power(C9, n) for n in range(4)]
    sym = sum(t @ raw @ t.T for t in powers) / 4
    assert np.allclose(sym @ mode9, (mode9 @ sym @ mode9) * mode9)

# force constant: numerical Hessian against the closed form
S = 4 * zeta(3)
for n1, n2 in itertools.product(range(-6, 7), repeat=2):
    if n1 or n2:
        dist = np.hypot(n1, n2)
        S -= 16 * np.pi ** 2 * (-1) ** (n1 + n2) * sum(
            m * m * k0(2 * np.pi * m * dist) for m in range(1, 7))


def closed_parts(edge, reach, strength):
    r = np.sqrt(3) * edge / 4
    rep = strength * np.exp(-r / reach)
    short = 4 / 3 * (rep / reach ** 2 - 2 * rep / (reach * r))
    return short, -S * Z ** 2 * COULOMB / (edge / 2) ** 3


K_short, K_coul = closed_parts(a, rho, A)
K = mode @ H @ mode
assert abs(K - K_short - K_coul) < 2e-5
assert np.abs(H @ mode - K * mode).max() < 1e-5
assert K < 0

# same frequency for Hf, Zr and a mixed set of masses
mixed = [M_HF, M_ZR, M_ZR, M_ZR]
mass_sets = {'Hf': [M_HF] * 4, 'Zr': [M_ZR] * 4, 'Hf1Zr3': mixed}
found = {}
for name, masses in mass_sets.items():
    lam_all, vec_all = np.linalg.eigh(dynamical(H, masses))
    # weight of the distortion inside the eigenspace that contains it
    centre = lam_all[np.argmax((mode @ vec_all) ** 2)]
    inside = abs(lam_all - centre) < 1e-5
    assert np.sum((mode @ vec_all[:, inside]) ** 2) > 1 - 1e-8
    found[name] = signed_mev(centre)
assert max(found.values()) - min(found.values()) < 1e-4
assert abs(found['Hf'] - signed_mev(K / M_O)) < 1e-4
heavy = P.T @ dynamical(H, [M_HF] * 4, 17.999) @ P
heavy_oxygen = signed_mev(mode9 @ heavy @ mode9)


def x_modes(force, m_metal):
    lam, vec = np.linalg.eigh(P.T @ dynamical(force, [m_metal] * 4) @ P)
    return lam, vec, (vec[:3] ** 2).sum(0)


def track(force, m_metal):
    """Frequency and metal share of the mode closest to the distortion."""
    lam, vec, share = x_modes(force, m_metal)
    i = int(np.argmax((mode9 @ vec) ** 2))
    assert (mode9 @ vec[:, i]) ** 2 > 0.5
    return signed_mev(lam[i]), share[i]


lam_hf, _, share_hf = x_modes(H, M_HF)
lam_zr, _, share_zr = x_modes(H, M_ZR)
pure_o_hf, pure_o_zr = lam_hf[share_hf < 1e-8], lam_zr[share_zr < 1e-8]
assert len(pure_o_hf) == len(pure_o_zr) == 4
assert np.allclose(pure_o_hf, pure_o_zr, atol=1e-7)
pure_m_hf, pure_m_zr = lam_hf[share_hf > 1 - 1e-8], lam_zr[share_zr > 1 - 1e-8]
assert len(pure_m_hf) == len(pure_m_zr) == 1
metal_ratio = signed_mev(pure_m_zr[0]) / signed_mev(pure_m_hf[0])
assert abs(metal_ratio - np.sqrt(M_HF / M_ZR)) < 1e-6
mix_hf = lam_hf[(share_hf > 1e-4) & (share_hf < 1 - 1e-4)]
mix_zr = lam_zr[(share_zr > 1e-4) & (share_zr < 1 - 1e-4)]
assert len(mix_hf) == len(mix_zr) == 4
assert np.abs(signed_mev(mix_hf) - signed_mev(mix_zr)).max() > 0.1

# finite amplitude: no metal force, double well, stable amplitude mode
e_ideal = energy_gradient(ideal, cube, A)[0]


def well(u):
    return (energy_gradient(ideal + u * pattern, cube, A)[0] - e_ideal) / 4


best = minimize_scalar(well, bounds=(0.05, 0.5), method='bounded',
                       options={'xatol': 1e-7})
u_min, depth = best.x, -best.fun
assert depth > 0 and 0.06 < u_min < 0.49
for u in (0.1, 0.25, 0.4):
    grad = energy_gradient(ideal + u * pattern, cube, A)[1].ravel()
    assert np.abs(grad[:12]).max() < 1e-8
    assert np.abs(grad - (mode @ grad) * mode).max() < 1e-8
H_tet = hessian(ideal + u_min * pattern, cube)
K_tet = mode @ H_tet @ mode
assert K_tet > 0
for masses in mass_sets.values():
    D_tet = dynamical(H_tet, masses)
    assert np.abs(D_tet @ mode - K_tet / M_O * mode).max() < 1e-6

# neglected effects: force-constant changes, shear strain, electric field
A_range = bond_force * 1.01 * rho * np.exp(r0 / (1.01 * rho))
range_mev = signed_mev(sum(closed_parts(a, 1.01 * rho, A_range)) / M_O)
edge_mev = signed_mev(sum(closed_parts(1.01 * a, rho, A)) / M_O)
inverse = np.linalg.pinv(G.T @ H @ G, rcond=1e-4, hermitian=True)


def relaxed(pos, cell, field):
    """Relax the rigid sublattice shifts in a field given in V/angstrom."""
    pos = pos.copy()
    for _ in range(80):
        g = energy_gradient(pos, cell, A)[1] - np.outer(charge, field)
        pos -= (G @ (inverse @ (G.T @ g.ravel()))).reshape(12, 3)
    g = energy_gradient(pos, cell, A)[1] - np.outer(charge, field)
    assert np.abs(g).max() < 1e-6
    return pos


shear = 0.01
strain = np.eye(3)
strain[0, 1] = strain[1, 0] = shear
H_shear = hessian(relaxed(ideal @ strain, cube @ strain, np.zeros(3)), cube @ strain)
shear_hf, shear_zr = track(H_shear, M_HF), track(H_shear, M_ZR)
assert shear_hf[1] > 1e-8
field_mv_cm = 3.0
field = field_mv_cm * 1e8 * 1e-10
pos_z = relaxed(ideal, cube, field * np.array([0, 0, 1.0]))
pos_d = relaxed(ideal, cube, field * np.array([1.0, 1.0, 0]) / np.sqrt(2))
polar_shift = np.linalg.norm((pos_z - ideal)[0] - (pos_z - ideal)[4:].mean(0))
H_z, H_d = hessian(pos_z, cube), hessian(pos_d, cube)
z_hf, z_zr = track(H_z, M_HF), track(H_z, M_ZR)
d_hf, d_zr = track(H_d, M_HF), track(H_d, M_ZR)
assert z_hf[1] < 1e-12 and abs(z_hf[0] - z_zr[0]) < 1e-4
assert d_hf[1] > 1e3 * z_hf[1]


def row(values, digits):
    return ' '.join(f'{v:.{digits}f}' for v in values)


print(f'cube edge a = {a:.2f} angstrom')
print(f'metal-oxygen distance r = {r0:.4f} angstrom')
print(f'oxygen spacing d = {d:.3f} angstrom')
print(f'repulsion range rho = {rho:.3f} angstrom')
print(f'repulsion strength A = {A:.1f} eV')
print(f'ion charges: metal {2 * Z:+.0f} e, oxygen {-Z:+.0f} e')
print(f'masses Hf, Zr, O = {M_HF}, {M_ZR}, {M_O} u')
print(f'C4 = -1 occurs {count_minus} time, C4 = +1 occurs {count_plus} times')
print(f'dipole sum S = {S:.5f}')
print(f'repulsive part of K = {K_short:.4f} eV/angstrom^2')
print(f'Coulomb part of K = {K_coul:.4f} eV/angstrom^2')
print(f'K, closed form = {K_short + K_coul:.4f} eV/angstrom^2')
print(f'K, numerical Hessian = {K:.4f} eV/angstrom^2')
print('frequencies below: negative = imaginary')
for name, value in found.items():
    print(f'distortion mode, {name} masses = {value:.4f} meV')
print(f'same, Hf masses, converted = {found["Hf"] * MEV_TO_CM:.1f} cm^-1')
print(f'same, oxygen mass 17.999 u = {heavy_oxygen:.4f} meV')
print('all X modes, Hf (meV):', row(signed_mev(lam_hf), 2))
print('metal share, Hf:', row(share_hf, 3))
print('all X modes, Zr (meV):', row(signed_mev(lam_zr), 2))
print('metal share, Zr:', row(share_zr, 3))
print(f'pure-metal mode, ratio Zr/Hf = {metal_ratio:.4f}')
print(f'double well: oxygen shift at minimum = {u_min:.4f} angstrom')
print(f'double well: depth = {1e3 * depth:.2f} meV per formula unit')
for temp in (300, 700):
    print(f'thermal energy kT at {temp} K = {1e3 * sc.k * temp / sc.e:.2f} meV')
print(f'K at the minimum = {K_tet:.4f} eV/angstrom^2')
print(f'amplitude mode at the minimum = {signed_mev(K_tet / M_O):.3f} meV')
print(f'mode if rho grows 1% at fixed a = {range_mev:.3f} meV')
print(f'mode if a grows 1% at fixed A, rho = {edge_mev:.3f} meV')
print(f'shear strain eps_xy = {shear:.3f}')
print(f'sheared: mode with Hf = {shear_hf[0]:.4f} meV')
print(f'sheared: mode with Zr = {shear_zr[0]:.4f} meV')
print(f'sheared: metal share with Hf = {shear_hf[1]:.2e}')
print(f'electric field = {field_mv_cm:.1f} MV/cm')
print(f'metal-oxygen shift in field along z = {polar_shift:.4f} angstrom')
print(f'field along z: mode with Hf = {z_hf[0]:.4f} meV')
print(f'field along z: mode with Zr = {z_zr[0]:.4f} meV')
print(f'field along [110]: mode with Hf = {d_hf[0]:.4f} meV')
print(f'field along [110]: mode with Zr = {d_zr[0]:.4f} meV')
print(f'field along [110]: metal share with Hf = {d_hf[1]:.2e}')
print('finished without a failed check')
```

It prints:

```
cube edge a = 5.10 angstrom
metal-oxygen distance r = 2.2084 angstrom
oxygen spacing d = 2.550 angstrom
repulsion range rho = 0.375 angstrom
repulsion strength A = 1007.1 eV
ion charges: metal +4 e, oxygen -2 e
masses Hf, Zr, O = 178.49, 91.224, 15.999 u
C4 = -1 occurs 1 time, C4 = +1 occurs 2 times
dipole sum S = 5.35358
repulsive part of K = 17.4666 eV/angstrom^2
Coulomb part of K = -18.5967 eV/angstrom^2
K, closed form = -1.1301 eV/angstrom^2
K, numerical Hessian = -1.1301 eV/angstrom^2
frequencies below: negative = imaginary
distortion mode, Hf masses = -17.1831 meV
distortion mode, Zr masses = -17.1831 meV
distortion mode, Hf1Zr3 masses = -17.1831 meV
same, Hf masses, converted = -138.6 cm^-1
same, oxygen mass 17.999 u = -16.2003 meV
all X modes, Hf (meV): -17.18 12.94 12.94 20.00 20.00 39.03 84.02 84.02 115.57
metal share, Hf: 0.000 0.000 0.000 0.990 0.990 1.000 0.010 0.010 0.000
all X modes, Zr (meV): -17.18 12.94 12.94 27.83 27.83 54.59 84.44 84.44 115.57
metal share, Zr: 0.000 0.000 0.000 0.979 0.979 1.000 0.021 0.021 0.000
pure-metal mode, ratio Zr/Hf = 1.3988
double well: oxygen shift at minimum = 0.2953 angstrom
double well: depth = 46.94 meV per formula unit
thermal energy kT at 300 K = 25.85 meV
thermal energy kT at 700 K = 60.32 meV
K at the minimum = 1.9517 eV/angstrom^2
amplitude mode at the minimum = 22.582 meV
mode if rho grows 1% at fixed a = -19.070 meV
mode if a grows 1% at fixed A, rho = -19.785 meV
shear strain eps_xy = 0.010
sheared: mode with Hf = -17.0917 meV
sheared: mode with Zr = -17.0982 meV
sheared: metal share with Hf = 1.44e-03
electric field = 3.0 MV/cm
metal-oxygen shift in field along z = 0.0206 angstrom
field along z: mode with Hf = -17.2004 meV
field along z: mode with Zr = -17.2004 meV
field along [110]: mode with Hf = -17.4102 meV
field along [110]: mode with Zr = -17.4102 meV
field along [110]: metal share with Hf = 5.17e-06
finished without a failed check
```
